\section*{Infinitely many degenerate stackings in an axial next-nearest-neighbour Ising model}

\section{The energy of a stacking and its ground states}

Anyone who sets out to find the stable polytype of a layered semiconductor from total energies must decide how many stackings to compute. One economy is to compute three of them, fit a constant and two interlayer couplings, and let the fitted model rank all the others. This fails in a case that the three energies themselves can reveal. If the 4H and 3C stackings have equal energies while the 2H stacking lies higher, the fitted model assigns the same lowest energy to infinitely many stackings. It then cannot name a stable polytype, and more stackings, with longer-ranged couplings, have to be computed.

Consider close-packed layers piled along one axis. Each layer occupies one of three lateral positions, A, B or C, and two successive layers never occupy the same one. In silicon carbide a layer means a bilayer of silicon and carbon. Since the position must change at every step, there are two possible steps. The cyclic step, A to B, B to C or C to A, is given the spin $s_i=+1$; the reverse step is given $s_i=-1$. The index $i$ labels the layer from which the step starts. A shift of the whole crystal changes the letters but not the spins.

A maximal run of equal spins is called a band. The 3C stacking ABCABC has all spins equal. The 2H stacking ABAB has alternating spins. The 4H stacking repeats $++--$, and the 6H stacking repeats $+++---$. The digit in each name counts the layers in the repeat of the letters, and the letter gives the lattice type: cubic, hexagonal or, later, rhombohedral.

The model assumes that every layer is laterally uniform, so that one spin describes a whole layer. Its energy, counted per in-plane cell and measured from a constant common to all stackings with the same number of layers, is
\begin{equation}
E=-J_1\sum_i s_i s_{i+1}-J_2\sum_i s_i s_{i+2}.
\label{eq:model}
\end{equation}
A positive coupling lowers the energy of equal spins. The case to be studied is
\begin{equation}
J_1>0,\qquad J_2=-\frac{J_1}{2}.
\label{eq:ratio}
\end{equation}
Neighbouring spins then prefer to be equal and second neighbours prefer to be opposite. These wishes conflict: if $s_i=s_{i+1}$ and $s_{i+1}=s_{i+2}$, then $s_i=s_{i+2}$.

The condition on the couplings can be read directly from three total energies. Let $\varepsilon$ denote the energy per layer, with the common constant $\varepsilon_0$ restored. In 3C both products equal $+1$. In 2H the first is $-1$ and the second $+1$. In 4H the first averages to zero and the second is $-1$. Hence
\begin{align}
\varepsilon_{\rm 3C}&=\varepsilon_0-J_1-J_2,\\
\varepsilon_{\rm 2H}&=\varepsilon_0+J_1-J_2,\\
\varepsilon_{\rm 4H}&=\varepsilon_0+J_2.
\end{align}
Subtracting the first line from the second and from the third gives
\begin{equation}
\varepsilon_{\rm 2H}-\varepsilon_{\rm 3C}=2J_1,\qquad
\varepsilon_{\rm 4H}-\varepsilon_{\rm 3C}=J_1+2J_2 .
\label{eq:fit}
\end{equation}
Within the two-coupling model, condition \eqref{eq:ratio} therefore says that 2H lies above 3C and that 4H and 3C have equal energies. That two stackings are degenerate is thus built into the condition. What remains to be shown is that they are lowest, and that infinitely many others share their energy.

Take first a ring of $N\ge3$ layers, with $s_{i+N}=s_i$. The sums in Eq.~\eqref{eq:model} then run over $i=1,\ldots,N$, and the ring represents a crystal whose spins repeat after $N$ layers. With $J_2=-J_1/2$,
\begin{equation}
E=-J_1\sum_{i=1}^{N}s_i s_{i+1}+\frac{J_1}{2}\sum_{i=1}^{N}s_i s_{i+2}.
\label{eq:critical}
\end{equation}
The energy can be divided into contributions centred on single spins. Each nearest-neighbour product is shared equally between its two ends. Each second-neighbour product is assigned to the spin in the middle. The contribution of spin $i$ is
\begin{equation}
e_i=-\frac{J_1}{2}\left(s_{i-1}s_i+s_i s_{i+1}\right)+\frac{J_1}{2}s_{i-1}s_{i+1}.
\label{eq:local}
\end{equation}
Summing over the ring recovers Eq.~\eqref{eq:critical}. A relabelling of the index gives $\sum_i s_{i-1}s_i=\sum_i s_i s_{i+1}$, so the two halves add to one full nearest-neighbour sum. In the same way $\sum_i s_{i-1}s_{i+1}=\sum_i s_i s_{i+2}$.

The local energy is a square plus a constant. Since $s^2=1$ for every spin,
\begin{align}
\left(s_{i-1}-s_i+s_{i+1}\right)^2
&=s_{i-1}^2+s_i^2+s_{i+1}^2-2s_{i-1}s_i-2s_i s_{i+1}+2s_{i-1}s_{i+1}\nonumber\\
&=3-2s_{i-1}s_i-2s_i s_{i+1}+2s_{i-1}s_{i+1}.
\end{align}
Subtracting 3 and multiplying by $J_1/4$ reproduces every term of Eq.~\eqref{eq:local}:
\begin{equation}
e_i=\frac{J_1}{4}\left[\left(s_{i-1}-s_i+s_{i+1}\right)^2-3\right].
\label{eq:square}
\end{equation}
The quantity in round brackets is a sum of three numbers, each $+1$ or $-1$. It is therefore odd, and its square is 1 or 9. The value 9 requires the three numbers $s_{i-1}$, $-s_i$ and $s_{i+1}$ to be equal, which means that $s_i$ is opposite to both of its neighbours. Such a spin is called isolated; it is a band of length one. Hence
\begin{equation}
e_i=
\begin{cases}
\displaystyle \frac{J_1}{4}(1-3)=-\frac{J_1}{2}, & s_i\ \hbox{not isolated},\\[2mm]
\displaystyle \frac{J_1}{4}(9-3)=+\frac{3J_1}{2}, & s_i\ \hbox{isolated}.
\end{cases}
\label{eq:two}
\end{equation}
The two values differ by $2J_1$. If $n_{\rm iso}$ is the number of isolated spins, the total energy is
\begin{equation}
E=-\frac{NJ_1}{2}+2J_1\,n_{\rm iso}.
\label{eq:main}
\end{equation}

Because $J_1>0$ and $n_{\rm iso}\ge0$, the energy cannot fall below $-NJ_1/2$. The uniform ring has $n_{\rm iso}=0$ and reaches this bound. A ring is therefore a ground state if and only if it contains no isolated spin. All bands must have length at least two, and nothing further is required of their lengths or their order.

The cancellation behind this freedom can be followed at a single boundary between two bands, called a wall. Suppose that the nearest walls on either side are at least two layers away. The wall changes one nearest-neighbour product from $+1$ to $-1$, which costs $2J_1$. It also changes the two second-neighbour products that span it from $+1$ to $-1$. Each change contributes $2J_2=-J_1$, so the two together return $2J_1$. The wall is free. If two walls enclose a single spin, the second-neighbour product that spans both of them changes sign twice and is $+1$ again. Each wall has lost one gain of $J_1$, and the pair costs $2J_1$, in agreement with Eq.~\eqref{eq:main}. Walls thus behave as particles that cost nothing to create and do not interact, except that two of them on adjacent bonds cost $2J_1$.

A stack with free ends obeys the same rule. Let $N\ge3$ spins form an open chain, and sum $e_i$ over the interior spins $i=2,\ldots,N-1$. All second-neighbour products and all interior bonds are fully counted, while the two end bonds are counted with half their weight. The missing halves must be added:
\begin{equation}
E_{\rm open}=\sum_{i=2}^{N-1}e_i-\frac{J_1}{2}\left(s_1s_2+s_{N-1}s_N\right).
\end{equation}
The sum is smallest when no interior spin is isolated. The last term is smallest when each end spin equals its neighbour. The uniform chain meets both demands, so the ground states of the open chain are again the chains whose bands all have length at least two, the end bands included. This holds for couplings that are the same at the surface as inside; a real surface may change them.

For an infinite chain the total energy diverges, and the meaning of a ground state must be stated. Here a configuration is called a ground state if no change of finitely many spins lowers the energy. The energy change of such an alteration is a finite sum,
\begin{equation}
\Delta E=\sum_i\left(e_i'-e_i\right),
\end{equation}
in which the prime marks the altered configuration. The terms vanish for every spin that is unaltered and has unaltered neighbours.

Suppose first that the original configuration has no isolated spin. Then every $e_i$ equals $-J_1/2$, the smaller of the two values in Eq.~\eqref{eq:two}. No term in $\Delta E$ can be negative, so the configuration is a ground state.

Suppose next that spin $i$ is isolated, and flip it. It now equals both of its neighbours, so it is no longer isolated. Spins $i-1$ and $i+1$ now have an equal neighbour, so neither of them is isolated, whatever they were before. No other spin has had itself or a neighbour changed. The flip has removed at least one isolated spin and created none, and therefore
\begin{equation}
\Delta E\le-2J_1<0.
\end{equation}
The configuration was not a ground state. On the infinite chain too, the ground states are thus exactly the configurations without isolated spins. Over all rings of 12 layers, for $J_1=5$ meV, the smallest energy drop found on flipping an isolated spin was 10 meV, which is $2J_1$.

Minimal energy per layer would be a weaker requirement. One isolated spin in an otherwise uniform infinite chain costs the finite energy $2J_1$, which vanishes when divided by the number of layers. That chain has the minimal energy per layer, yet one flip lowers its energy. The degeneracy proved here does not rely on such diluted defects.

An explicit infinite family is obtained by giving all bands the same length $m$, with $m=2,3,4,\ldots$. None of these stackings has an isolated spin, so all are ground states. They are also different crystals, as their repeat lengths show. If the letters repeat after $p$ layers, so do the spins, and $p$ must be a multiple of the shortest spin period, which is $2m$. Over $2m$ layers the $m$ positive and $m$ negative steps cancel, and the letters do return. The repeat of the letters is therefore exactly $2m$ layers. The family begins with 4H, 6H and 8H and has no last member.

Unequal bands are allowed as well. The spin pattern $+++--$ has period five and a net sum of $+1$. After five layers the letters have advanced by one position, and they return after three such blocks. This is the rhombohedral polytype 15R, another ground state.

The ground states of the infinite chain cannot even be listed one after another. Take any infinite sequence of binary digits $b_1,b_2,b_3,\ldots$. Let all spins up to layer 0 be $-1$. From layer 1 onward, place bands of alternating sign, beginning with $+1$, and give the $k$th band the length $2+b_k$. Every band has length at least two, so the result is a ground state, and different digit sequences give different spins. Binary sequences are uncountable, and so are the ground states. Identifying stackings that differ by a translation, a reversal of direction or a flip of all spins does not alter this, because each class then contains at most countably many members.

The sign convention in Eq.~\eqref{eq:model} is essential. If both sums are written with plus signs and the values in Eq.~\eqref{eq:ratio} are kept, the energy of every ring is the negative of Eq.~\eqref{eq:main}:
\begin{equation}
E_{\rm reversed}=\frac{NJ_1}{2}-2J_1\,n_{\rm iso}.
\end{equation}
It is lowest when every spin is isolated. For even $N$ this leaves the alternating ring and its flip, two ground states in all. Both are the 2H stacking, so in that convention no two different periodic stackings share the lowest energy.

\section{Counting, lifting the degeneracy, and a worked example}

The spin $s_i=\pm1$ gives the sense of the step from layer $i$ to the next. The energy per in-plane cell is $E=-J_1\sum_i s_is_{i+1}-J_2\sum_i s_is_{i+2}$. For $J_1>0$ and $J_2=-J_1/2$, a ring of $N$ layers has $E=-NJ_1/2+2J_1n_{\rm iso}$, where $n_{\rm iso}$ counts the isolated spins, those opposite to both neighbours. The ground states are the stackings with $n_{\rm iso}=0$.

To count them, let $t_i=1$ if there is a wall between spins $i$ and $i+1$, and $t_i=0$ otherwise, so that $s_is_{i+1}=1-2t_i$. Spin $i$ is isolated when $t_{i-1}=t_i=1$. An allowed ring therefore has no two walls on adjacent bonds. The number of walls, $n_w=\sum_i t_i$, must also be even, because the spin has to return to its initial value after one circuit. Each allowed set of walls belongs to two spin configurations, related by a flip of all spins.

Give each wall a weight $x$ and sum over all sets without adjacent walls:
\begin{equation}
Z_N(x)=\sum_{\{t\}}x^{n_w}={\rm Tr}\,M(x)^N,\qquad
M(x)=\begin{pmatrix}1&1\\ x&0\end{pmatrix}.
\end{equation}
The rows of $M$ refer to $t_i=0,1$ and the columns to $t_{i+1}=0,1$; the zero forbids adjacent walls. The factor $[1+(-1)^{n_w}]/2$ selects even numbers of walls. With the factor 2 for the flip, the number of ground states is
\begin{equation}
W_N=2\cdot\frac{Z_N(1)+Z_N(-1)}{2}=Z_N(1)+Z_N(-1).
\end{equation}
The eigenvalues of $M(x)$ satisfy $\lambda(\lambda-1)-x=0$. For $x=1$ they are $\varphi=(1+\sqrt5)/2$ and $-1/\varphi$. For $x=-1$ they are $(1\pm i\sqrt3)/2=e^{\pm i\pi/3}$. The trace is the sum of the $N$th powers of the eigenvalues, so
\begin{equation}
W_N=\varphi^N+\left(-\frac1\varphi\right)^N+2\cos\frac{\pi N}{3}.
\label{eq:count}
\end{equation}

For $N=4$ the first two terms add to 7 and the cosine term is $-1$. The six states are the two uniform rings and the four translations of $++--$. Direct enumeration of all $2^N$ rings agrees with Eq.~\eqref{eq:count} for every $N$ from 3 to 16; it gives 46 ground states for $N=8$, 324 for $N=12$ and 2206 for $N=16$. A finite ring thus has finitely many ground states, and their number grows exponentially. The entropy per layer tends to $k\ln\varphi$, with $k$ the Boltzmann constant and $\ln\varphi=0.4812$. The growth rate between $N=10$ and $N=16$ is 0.4825. The small excess comes from the cosine term, which is $-1$ at both lengths and lowers the smaller count by the larger fraction.

Many of these states are the same layer sequence seen differently. Translations, reversal and the global flip provide at most $4N$ images of one state, so at least $W_N/(4N)$ inequivalent stackings remain, a number that still grows exponentially. For $N=12$ the bound is $324/48=6.75$, hence at least 7; the enumeration finds 15. Reversal is treated here as an equivalence of the layer sequence. In silicon carbide the bilayers are polar, and a reversed sequence with unchanged polarity can be a different crystal, so the number of distinct crystals can be larger.

The wall variables also show why the ratio $-1/2$ is special. For arbitrary couplings,
\begin{align}
s_is_{i+2}&=(s_is_{i+1})(s_{i+1}s_{i+2})=(1-2t_i)(1-2t_{i+1})\nonumber\\
&=1-2t_i-2t_{i+1}+4t_it_{i+1}.
\end{align}
Summing over the ring, with $\sum_i t_it_{i+1}=n_{\rm iso}$ and $w=n_w/N$, gives
\begin{equation}
\frac EN=-(J_1+J_2)+2w(J_1+2J_2)-4J_2\frac{n_{\rm iso}}{N}.
\label{eq:general}
\end{equation}
Without isolated spins, the energy depends on the stacking through the density of walls alone. A wall costs $2(J_1+2J_2)$, which vanishes at $J_2=-J_1/2$.

Away from this ratio the degeneracy between different periodic stackings is lost. Put $\kappa=-J_2/J_1$ and let $E_c$ be the energy at $\kappa=1/2$ with the same $J_1$. For $0\le\kappa<1/2$,
\begin{equation}
E=2\kappa E_c-(1-2\kappa)J_1\sum_i s_is_{i+1}.
\end{equation}
The nearest-neighbour coefficient is indeed $-2\kappa J_1-(1-2\kappa)J_1=-J_1$, and the second-neighbour coefficient is $\kappa J_1=-J_2$. The uniform stacking minimizes both parts, and no other stacking minimizes the second, so 3C wins. For $\kappa<0$ both couplings favour equal spins, with the same result. For $\kappa>1/2$,
\begin{equation}
E=E_c+\left(\kappa-\frac12\right)J_1\sum_i s_is_{i+2}.
\end{equation}
The last sum is lowest when $s_{i+2}=-s_i$ throughout, which gives the four translations of $++--$ if $N$ is a multiple of 4. They have no isolated spins and minimize $E_c$ as well, so 4H wins. On rings of 12 layers the enumeration finds two ground states at $J_2/J_1=-0.45$ and four at $-0.55$, against 324 at $-0.50$.

A longer-ranged coupling has a similar effect even at the special ratio. Add $-J_3\sum_i s_is_{i+3}$ with $J_3<0$. The energy per layer cannot be lower than $-J_1/2-|J_3|$. To reach this bound a stacking needs $s_{i+3}=-s_i$ and no isolated spin. The first condition leaves eight choices for three successive spins. Two of them give the alternating stacking, which fails the second condition; the other six are the translations of $+++---$. For $N$ a multiple of 6, the ground state is then 6H for any negative $J_3$, however small. If $J_3>0$, the bound requires $s_{i+3}=s_i$. A non-uniform pattern of period three contains an isolated spin, so 3C remains.

For a numerical example take $J_1=5$ meV and $J_2=-2.5$ meV per Si--C pair. These are round values of a few meV, the order of magnitude expected in silicon carbide, with the ratio imposed by hand; the estimate at the end of this section gives a smaller $J_1$, near 2 meV. In units of energy, a spin in the surroundings $+++$, $++-$ or $+--$ contributes $-J_1/2=-2.5$ meV. An isolated spin contributes $3J_1/2=7.5$ meV. The stackings 3C, 4H, 6H, 8H and 15R accordingly all have $-2.5$ meV per pair, while 2H, in which every spin is isolated, has $+7.5$ meV.

Stacking faults are governed by the same rule. Suppose the upper part of the crystal slips by one partial lattice translation, so that all its letters advance by one or all retreat by one. Steps within each part are unchanged, and one step, at the slip plane, is altered. One direction of slip would put equal letters on top of each other and is forbidden. The other reverses the step. Slip on $n$ adjacent planes therefore flips $n$ successive spins.

A single slip in 3C leaves one isolated spin and costs $2J_1=10$ meV per cell. With the in-plane lattice constant set to $a=0.308$ nm as an input, the cell area is $\sqrt3a^2/2=0.0822$ nm$^2$, and 1 meV per cell equals 1.95 mJ/m$^2$. The fault energy is thus $10\times1.95=19.5$ mJ/m$^2$. Slip on two adjacent planes leaves a band of length two and costs nothing.

In 4H, flipping one spin of a band leaves its partner isolated, again at 19.5 mJ/m$^2$. Flipping the whole band joins it to both neighbours into a band of six, at no cost. In 6H, flipping one spin at the edge of a band changes the lengths 3 and 3 into 4 and 2, which is free. Flipping the middle spin of a band instead leaves three isolated spins and costs 30 meV per cell. Flipping two adjacent spins of one band leaves one isolated spin and costs 19.5 mJ/m$^2$; flipping all three produces a band of nine and is free.

These zeros belong to the model at its special ratio. With an assumed $J_3=-0.4$ meV, the energies per pair become $-2.10$ meV for 3C, $-2.50$ for 4H, $-2.70$ for 8H, $-2.74$ for 15R and $-2.90$ for 6H. The 6H stacking is lowest, 0.8 meV below 3C. The double fault in 3C now has the energy $8J_3=-3.2$ meV per cell, because four third-neighbour products change from $+1$ to $-1$. The sign shows that 3C is no longer a ground state. The single edge fault in 6H costs $-4J_3=1.6$ meV. In 4H the third neighbours of each spin are opposite to one another, so $J_3$ leaves the two fault energies given above unchanged.

Other neglected effects can be of similar size. Making $J_2$ stronger by 5\%, with $J_1$ fixed, gives $J_1+2J_2=-0.25$ meV and places 4H below 3C by that amount per pair. A four-spin term $-K\sum_i s_is_{i+1}s_{i+2}s_{i+3}$ with an assumed $K=0.2$ meV raises 6H above 3C by $4K/3=0.27$ meV, since the product averages to $1$ in 3C and to $-1/3$ in 6H. This shift is opposite to that of $J_3$.

Lattice vibrations can matter at growth temperature. At 2500 K, $kT=215$ meV. A mode of energy $\hbar\omega$ much smaller than $kT$ has the free energy $kT\ln(\hbar\omega/kT)$, so a relative frequency change $\eta$ shifts it by $\eta kT$. For six modes per pair and an assumed difference $\eta=0.1\%$ between two stackings, this gives $6\times0.001\times215=1.3$ meV; the quantum formula with $\hbar\omega=80$ meV gives the same to this accuracy. To rank stackings near the special ratio, total energies alone are therefore insufficient if frequency differences of this size occur.

The entropy of the many stackings does not compensate for such splittings over large areas. It contributes $kT\ln\varphi=0.10$ eV for a whole layer, whatever its area, because a uniform layer carries one spin. A layer of 100 nm by 100 nm contains $1.22\times10^5$ cells, and the $J_3$ term alone then has the scale $0.4\ {\rm meV}\times1.22\times10^5=49$ eV. The two become equal near $0.104/0.0004=260$ cells, or about 21 nm$^2$. At fixed $J_3$ and temperature, stacking entropy can compete only in patches of roughly that size or smaller, where the assumption of uniform layers is itself doubtful.

Real silicon carbide does occur as 3C, 4H, 6H and 15R, among many other polytypes, and 4H is the usual choice for power devices. Its single-fault energy is roughly 15 mJ/m$^2$, so the model value of 19.5 has the right magnitude. The value for 3C does not: published calculations give a much smaller fault energy, in some cases a negative one. This tests the imposed ratio. For general $J_1$ and $J_2$, one flip in 3C reverses two products of each kind and costs $4(J_1+J_2)$. In 4H the two nearest neighbours of a spin are opposite to one another and cancel, which leaves $-4J_2$. A 4H fault of 15 mJ/m$^2$, or 7.7 meV per cell, gives $J_2\approx-1.9$ meV, and a 3C fault near zero gives $J_1\approx-J_2$. Equation~\eqref{eq:fit} then puts 4H about 1.9 meV per pair below 3C, instead of level with it. By this rough estimate the material lies on the 4H side of the special ratio, and its many polytypes are close in energy without being degenerate. Growth kinetics, doping and strain, all absent here, also influence which of them forms. The numerical output below lists the energies used in the example.

\section*{Table of computed values}
\begin{verbatim}
INPUT (round values, rough SiC regime)
J1 = 5.00 meV, J2 = -2.50 meV per Si-C pair
in-plane lattice constant = 0.308 nm
cell area = 0.08215 nm^2
1 meV per cell = 1.950 mJ/m^2
LOCAL ENERGY of the middle spin (meV)
+++: -2.50
++-: -2.50
+--: -2.50
+-+: +7.50
GROUND STATES on a ring of N layers (count)
N = 4: 6 of 16
N = 8: 46 of 256
N = 12: 324 of 4096
N = 16: 2206 of 65536
inequivalent stackings, N = 12: 15
growth rate from N = 10 to 16: 0.4825 per layer
ln(golden ratio) = 0.4812 per layer
smallest drop on flipping isolated spin: 10.00 meV
GROUND STATES, N = 12, other couplings (count)
J2/J1 = -0.45: 2;  J2/J1 = -0.55: 4
both signs in E reversed: 2
J2/J1 = -0.50 with J3 = -0.4 meV: 6
POLYTYPES: layers; E per pair; E with J3 (meV)
3C: 3; -2.50; -2.10
2H: 2; +7.50; +7.10
4H: 4; -2.50; -2.50
6H: 6; -2.50; -2.90
8H: 8; -2.50; -2.70
15R: 15; -2.50; -2.74
FAULTS: slipped planes; cost meV/cell; mJ/m^2; with J3 meV/cell
3C: 1; 10.00; 19.5; 8.40
3C: 2; 0.00; 0.0; -3.20
4H: 1; 10.00; 19.5; 10.00
4H: 2; 0.00; 0.0; 0.00
6H: 1; 0.00; 0.0; 1.60
6H: 2; 10.00; 19.5; 13.20
6H: 3; 0.00; 0.0; 4.80
NEGLECTED EFFECTS (assumed rough sizes)
J3 = -0.4 meV: E(3C)-E(6H) = 0.80 meV per pair
K = 0.2 meV: E(6H)-E(3C) = 0.27 meV per pair
J2 5% stronger: E(4H)-E(3C) = -0.25 meV per pair
T = 2500 K, kT = 215.4 meV
phonon quantum 80 meV, 6 modes, shift 0.1%
phonon free-energy difference = 1.31 meV per pair
layer 100 nm x 100 nm: 1.217e+05 cells
stacking entropy term kT ln(phi) = 0.104 eV per layer
J3 energy of that layer = 48.7 eV
\end{verbatim}
